# Density scaling of low-field magnetoresistance from Ornstein-Zernike spin fluctuations: test program

```python
"""
Low-field magnetoresistance of carriers scattered by paramagnetic spin fluctuations.
Result under test:  rho(m)/rho(0) = 1 - C m^2,
  C = (T/Tc) Phi(y) / (2 kF R)^2,
  Phi(y) = y [ln(1+y) - y/(1+y)] / [y - ln(1+y)],  y = (2 kF xi)^2,  xi = R/sqrt(t).
Symbols: m = M/Msat, t = T/Tc - 1, tau = T/Tc, d = neighbour distance, R^2 = d^2/6,
kF = (3 pi^2 n)^(1/3), A = carrier-moment coupling (half splitting at saturation).
Working units: nm and eV.  A density of 1 nm^-3 equals 1e21 cm^-3.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gamma

HB2M = const.hbar**2 / (const.m_e * const.e) * 1e18      # hbar^2/m_e, eV nm^2
KB = const.k / const.e                                    # eV/K
nodes, weights = np.polynomial.legendre.leggauss(300)
U, WU = 0.5 * (nodes + 1), 0.5 * weights                  # cos(theta) = 1 - 2 U^2


def variances(x):
    """Transverse and longitudinal variance of a classical unit moment."""
    if x < 0.05:
        return (1/3 - x**2/45 + 2*x**4/945 - x**6/4725,
                1/3 - x**2/15 + 2*x**4/189 - x**6/675)
    return (1/np.tanh(x) - 1/x) / x, 1/x**2 - 1/np.sinh(x)**2


def reduced_field(m):
    if m == 0:
        return 0.0
    return brentq(lambda x: x * variances(x)[0] - m, 0, 50, xtol=1e-16)


def inverse_lengths(m, tau):
    """(kappa R)^2 for transverse and longitudinal fluctuations, full mean field."""
    s_perp, s_par = variances(reduced_field(m))
    return tau / (3*s_perp) - 1, tau / (3*s_par) - 1


def fermi_k(n):
    return (3 * np.pi**2 * n)**(1/3)


def resistivity(n, tau, m, d, A, splitting=0.0):
    """Coupled two-spin Boltzmann equation; bands shifted by +-splitting*m. Ohm m."""
    R2, cell = d**2 / 6, d**3 / np.sqrt(2)
    k_perp, k_par = inverse_lengths(m, tau)
    kF = fermi_k(n)
    k = np.array([kF, kF])
    shift = splitting * m
    if shift > 0:
        EF = HB2M * kF**2 / 2

        def wavevectors(mu):
            return np.sqrt(2 * np.array([mu + shift, mu - shift]) / HB2M)
        mu = brentq(lambda z: np.sum(wavevectors(z)**3) / (6*np.pi**2) - n,
                    shift, 2*EF + shift, xtol=1e-15)
        k = wavevectors(mu)
    dos = k / (2 * np.pi**2 * HB2M)
    cosine = 1 - 2 * U**2
    out, back = np.zeros((2, 2)), np.zeros((2, 2))
    for a in range(2):
        for b in range(2):
            q2 = k[a]**2 + k[b]**2 - 2*k[a]*k[b]*cosine
            if a == b:
                S = tau/3 / (k_par + q2*R2)
            else:
                S = 2 * tau/3 / (k_perp + q2*R2)
            rate = 2*np.pi * A**2 * cell * dos[b]
            out[a, b] = rate * np.sum(WU * 2*U * S)
            back[a, b] = rate * np.sum(WU * 2*U * S * cosine)
    velocity = HB2M * k
    path = np.linalg.solve(np.diag(out.sum(axis=1)) - back, velocity)
    sigma = const.e**2 / const.hbar * np.sum(dos * velocity * path) / 3 * 1e9
    return 1 / sigma


def G(y):
    return (np.log1p(y) - y/(1+y)) / (y - np.log1p(y))


def C_formula(n, tau, d):
    y = 4 * fermi_k(n)**2 * d**2 / 6 / (tau - 1)
    return tau * y * G(y) / (4 * fermi_k(n)**2 * d**2 / 6)


def C_numeric(n, tau, d, A=0.3):
    m = 0.02 * np.sqrt(tau - 1)
    return (1 - resistivity(n, tau, m, d, A) / resistivity(n, tau, 0, d, A)) / m**2


# ---------- example inputs (rough values for electron-doped EuO, its three valleys replaced by one) ----------
n, d, Tc, T, A, spin, eps_r = 1.0, 0.36, 100.0, 110.0, 0.3, 3.5, 24.0
tau = T / Tc
t = tau - 1
R = d / np.sqrt(6)
cell = d**3 / np.sqrt(2)
kF = fermi_k(n)
EF = HB2M * kF**2 / 2
NF = kF / (2 * np.pi**2 * HB2M)
y = (2 * kF * R)**2 / t

# ---------- test: variances from orientation integrals, and their m^2 laws ----------
for x in (0.03, 0.3, 2.0):
    boltz = np.exp(x * nodes) * weights
    Z = boltz.sum()
    mean = (boltz * nodes).sum() / Z
    par = (boltz * (nodes - mean)**2).sum() / Z
    perp = (boltz * (1 - nodes**2) / 2).sum() / Z
    assert np.allclose(variances(x), (perp, par), rtol=1e-9)
    if x == 0.3:
        assert abs((1/perp - 3) / mean**2 - 9/5) < 0.03
        assert abs((1/par - 3) / mean**2 - 27/5) < 0.15

# ---------- test: response of the nonlinear mean-field equations on fcc layers ----------
layers = 12
phase = 2 * np.pi / layers
wave = np.cos(phase * np.arange(layers))


def layered_solution(uniform, ripple, axis):
    field = np.zeros((layers, 3))
    field[:, 2] = uniform
    field[:, axis] += ripple * wave
    mag = np.zeros((layers, 3))
    mag[:, 2] = 0.2
    for _ in range(800):
        local = field + mag + np.roll(mag, 1, 0) + np.roll(mag, -1, 0)
        b = np.linalg.norm(local, axis=1)[:, None] / tau
        mag = (1/np.tanh(b) - 1/b) * local / (b * tau)
    return mag


m_uniform = layered_solution(0.2, 0.0, 0)[0, 2]
gap_perp, gap_par = inverse_lengths(m_uniform, tau)
one_minus_gamma = 2/3 * (1 - np.cos(phase))
for axis, gap in ((0, gap_perp), (2, gap_par)):
    diff = layered_solution(0.2, 1e-5, axis) - layered_solution(0.2, -1e-5, axis)
    response = 2/layers * np.sum(diff[:, axis] * wave) / 2e-5
    assert abs(response * 3 * (gap + one_minus_gamma) - 1) < 1e-5


def fcc_gamma(qx, qy, qz):
    cx, cy, cz = [np.cos(q * d / np.sqrt(2)) for q in (qx, qy, qz)]
    return (cx*cy + cy*cz + cz*cx) / 3


q_small = np.array([0.03, -0.05, 0.08])
assert abs((1 - fcc_gamma(*q_small)) / (R**2 * q_small @ q_small) - 1) < 1e-3

# ---------- test: spin sum in the squared matrix element, correlated random spins ----------
rng = np.random.default_rng(7)
g = rng.normal(size=(40000, 12, 3))
e_sites = g + 0.5 * np.roll(g, 1, axis=1)
q_site = 2 * np.pi * 2 / 12
e_q = np.einsum('sia,i->sa', e_sites, np.exp(-1j * q_site * np.arange(12)))
amp_same, amp_flip = e_q[:, 2], e_q[:, 0] + 1j * e_q[:, 1]
sampled = np.mean(abs(amp_same)**2 + abs(amp_flip)**2) / 12
assert abs(sampled / (3 * (1.25 + np.cos(q_site))) - 1) < 0.03   # sampling noise

# ---------- test: golden-rule rate with a broadened energy delta function ----------
F0 = tau / t * 2 / y**2 * (y - np.log1p(y))
Gamma = 2 * np.pi * A**2 * cell * NF * F0
width = 0.004
half = 8 * width / (HB2M * kF)
kp = kF + half * nodes[:, None]
cosine = nodes[None, :]
delta = np.exp(-((HB2M*kp**2/2 - EF) / width)**2 / 2) / (width * np.sqrt(2*np.pi))
S_sum = tau / (t + R**2 * (kF**2 + kp**2 - 2*kF*kp*cosine))
direct = 2*np.pi * A**2 * cell * np.sum(
    half * weights[:, None] * weights[None, :] * kp**2 / (4*np.pi**2)
    * delta * (1 - cosine) * S_sum)
assert abs(direct / Gamma - 1) < 2e-3                            # finite width
rho0 = resistivity(n, tau, 0, d, A)
rho_drude = const.m_e * Gamma * const.e / const.hbar / (n * 1e27 * const.e**2)
assert abs(rho0 / rho_drude - 1) < 1e-8

# ---------- test: C from the Boltzmann solution against the closed form ----------
for n_try, tau_try in ((1.0, 1.1), (0.1, 1.1), (0.3, 1.02), (0.02, 1.3)):
    assert abs(C_numeric(n_try, tau_try, d) / C_formula(n_try, tau_try, d) - 1) < 2e-3

# ---------- test: scaling at fixed kF*xi, and the two limits at fixed T/Tc ----------
n_list = np.array([0.01, 0.03, 0.1, 0.3, 1.0])
tau_list = 1 + (2 * fermi_k(n_list) * R)**2 / 20
scaled = [C_numeric(a, b, d) / b for a, b in zip(n_list, tau_list)]
slope_fixed = np.polyfit(np.log(n_list), np.log(scaled), 1)[0]
assert abs(slope_fixed + 2/3) < 2e-3


def local_exponent(density, ratio):
    up, down = C_numeric(density*1.05, ratio, d), C_numeric(density/1.05, ratio, d)
    return np.log(up / down) / (2 * np.log(1.05))


n_big = (0.5 / (2*R))**3 / (3 * np.pi**2)
y_big = 1e4
exponent_big = local_exponent(n_big, 1 + 0.25 / y_big)
exponent_law = -2/3 * (1 - 1 / (np.log(y_big) - 1))
assert abs(exponent_big - exponent_law) < 5e-3
assert abs(C_numeric(1e-7, tau, d) / (tau / t) - 1) < 5e-3

# ---------- neglected effects for the example ----------
C0 = C_formula(n, tau, d)
m_s = 0.01


def C_split(splitting):
    return (1 - resistivity(n, tau, m_s, d, A, splitting) / rho0) / m_s**2


C_none, C_half, C_full = C_split(0.0), C_split(A/2), C_split(A)
assert abs((C_half - C_none) / (C_full - C_none) - 0.25) < 0.01

# full fcc exchange J(q), averaged over directions of q
gl, wl = np.polynomial.legendre.leggauss(24)
phi = (np.arange(48) + 0.5) * 2 * np.pi / 48
sine = np.sqrt(1 - gl**2)
qmod = 2 * kF * U[:, None, None]
gam = fcc_gamma(qmod * sine[None, :, None] * np.cos(phi),
                qmod * sine[None, :, None] * np.sin(phi),
                qmod * gl[None, :, None] * np.ones(48))


def lattice_rate(m):
    kp_, kl_ = inverse_lengths(m, tau)
    S = tau/3 * (2/(kp_ + 1 - gam) + 1/(kl_ + 1 - gam))
    S_avg = np.einsum('ujp,j->u', S, wl) / (2 * 48)
    return np.sum(WU * 4 * U**3 * S_avg)


C_lattice = (1 - lattice_rate(0.005) / lattice_rate(0)) / 0.005**2

# quantum moment: cubic coefficient of the inverse magnetization curve
levels = np.arange(-spin, spin + 1) / spin
x_q = 0.05
m_q = np.sum(levels * np.exp(x_q*levels)) / np.sum(np.exp(x_q*levels))
b_q = ((spin + 1) / (3*spin) * x_q / m_q - 1) / m_q**2
C_quantum = C0 * b_q / (3/5)

# fixed-length constraint (spherical model): tau*W(g) = W(0)*(1 - m^2)
grid = np.cos((np.arange(40) + 0.5) * np.pi / 40)
ca, cb, cc = np.meshgrid(grid, grid, grid, indexing='ij')
zone = 1 - (ca*cb + cb*cc + cc*ca) / 3
W0 = 9 * gamma(1/3)**6 / (2**(14/3) * np.pi**4)
g_small = 0.01
W_expand = W0 - cell / (4*np.pi*R**3) * np.sqrt(g_small)
assert abs(np.mean(1/(g_small + zone)) - W_expand) < 0.02        # next term is O(g)
gap_s = brentq(lambda z: tau * np.mean(1/(z + zone)) - W0, 1e-3, 1.0)
gap_slope = np.mean(1/(gap_s + zone)) / np.mean(1/(gap_s + zone)**2)
C_spherical = gap_slope / gap_s * G((2*kF*R)**2 / gap_s)

# screened donors, one per carrier, Born approximation
coulomb = const.e / const.epsilon_0 * 1e9 / eps_r
V = coulomb / ((2*kF*U)**2 + coulomb * 2 * NF)
Gamma_imp = 2 * np.pi * n * NF * np.sum(WU * 4 * U**3 * V**2)
C_diluted = C0 * Gamma / (Gamma + Gamma_imp)

# field needed for m = 0.1 and the orbital effect in it
m1 = 0.1
field = (reduced_field(m1)*T - 3*Tc*m1) * const.k
field /= 2 * spin * const.physical_constants['Bohr magneton'][0]
omega_tau = const.e * field / const.m_e * const.hbar / (Gamma * const.e)

# ---------- output ----------
print(f"carrier density n                     {n*1e21:.2e} cm^-3")
print(f"neighbour distance d                  {d:.3f} nm")
print(f"cell volume per moment                {cell:.5f} nm^3")
print(f"Tc, T                                 {Tc:.0f} K, {T:.0f} K")
print(f"reduced temperature t                 {t:.3f}")
print(f"coupling A                            {A:.2f} eV")
print(f"exchange length R                     {R:.4f} nm")
print(f"correlation length xi                 {R/np.sqrt(t):.4f} nm")
print(f"Fermi wavevector kF                   {kF:.4f} nm^-1")
print(f"Fermi energy EF                       {EF:.4f} eV")
print(f"density of states per spin            {NF:.4f} eV^-1 nm^-3")
print(f"2 kF R                                {2*kF*R:.4f}")
print(f"y = (2 kF xi)^2                       {y:.4f}")
print(f"Phi(y)                                {y*G(y):.4f}")
print(f"C, closed form                        {C0:.4f}")
print(f"C, Boltzmann solution                 {C_numeric(n, tau, d):.4f}")
print(f"correlation factor F at m=0           {F0:.4f}")
print(f"hbar/tau from spin fluctuations       {Gamma*1e3:.2f} meV")
print(f"resistivity at m=0                    {rho0*1e8:.1f} uOhm cm")
print(f"transport mean free path              {HB2M*kF/Gamma:.3f} nm")
print(f"kF times transport mean free path     {HB2M*kF**2/Gamma:.2f}")
print(f"internal field for m=0.1, classical   {field:.3f} T")
for m_try in (0.05, 0.1, 0.2):
    change = resistivity(n, tau, m_try, d, A) / rho0 - 1
    print(f"m={m_try:.2f}: full change, -C m^2          "
          f"{100*change:.3f} %, {-100*C0*m_try**2:.3f} %")
print("Density dependence at fixed t: n, 2kF R, y, C, exponent, A/EF")
for n_try in (0.03, 0.1, 0.3, 1.0, 3.0):
    k_try = fermi_k(n_try)
    print(f"  {n_try*1e21:.1e} cm^-3  {2*k_try*R:.3f}  {(2*k_try*R)**2/t:.3f}  "
          f"{C_formula(n_try, tau, d):.3f}  {local_exponent(n_try, tau):.3f}  "
          f"{2*A/(HB2M*k_try**2):.2f}")
print(f"low-density limit of C, (T/Tc)/t      {tau/t:.3f}")
print(f"fitted exponent of C*Tc/T at y=20     {slope_fixed:.4f}")
print(f"exponent at y=1e4: numeric, law       {exponent_big:.4f}, {exponent_law:.4f}")
print("Neglected effects, each taken alone:")
print(f"C with uniform band splitting         {C_full:.4f}")
print(f"C with full fcc J(q)                  {C_lattice:.4f}")
print(f"C with spin-7/2 cubic coefficient     {C_quantum:.4f}")
print(f"C with fixed-length constraint        {C_spherical:.4f}")
print(f"   its (kappa R)^2 and slope in m^2   {gap_s:.4f}, {gap_slope:.4f}")
print(f"dielectric constant for donors        {eps_r:.0f}")
print(f"hbar/tau from screened donors         {Gamma_imp*1e3:.2f} meV")
print(f"C diluted by donor scattering         {C_diluted:.4f}")
print(f"(omega_c tau)^2 at that field         {omega_tau**2:.2e}")
print(f"kT/EF                                 {KB*T/EF:.4f}")
print("all assertions hold")
```

Output:

```
carrier density n                     1.00e+21 cm^-3
neighbour distance d                  0.360 nm
cell volume per moment                0.03299 nm^3
Tc, T                                 100 K, 110 K
reduced temperature t                 0.100
coupling A                            0.30 eV
exchange length R                     0.1470 nm
correlation length xi                 0.4648 nm
Fermi wavevector kF                   3.0937 nm^-1
Fermi energy EF                       0.3646 eV
density of states per spin            2.0568 eV^-1 nm^-3
2 kF R                                0.9093
y = (2 kF xi)^2                       8.2692
Phi(y)                                1.8264
C, closed form                        2.4295
C, Boltzmann solution                 2.4292
correlation factor F at m=0           1.9441
hbar/tau from spin fluctuations       74.60 meV
resistivity at m=0                    402.2 uOhm cm
transport mean free path              3.160 nm
kF times transport mean free path     9.78
internal field for m=0.1, classical   0.681 T
m=0.05: full change, -C m^2          -0.603 %, -0.607 %
m=0.10: full change, -C m^2          -2.361 %, -2.430 %
m=0.20: full change, -C m^2          -8.775 %, -9.718 %
Density dependence at fixed t: n, 2kF R, y, C, exponent, A/EF
  3.0e+19 cm^-3  0.283  0.798  7.435  -0.198  8.52
  1.0e+20 cm^-3  0.422  1.782  5.547  -0.288  3.82
  3.0e+20 cm^-3  0.609  3.706  3.882  -0.359  1.84
  1.0e+21 cm^-3  0.909  8.269  2.430  -0.416  0.82
  3.0e+21 cm^-3  1.312  17.201  1.505  -0.453  0.40
low-density limit of C, (T/Tc)/t      11.000
fitted exponent of C*Tc/T at y=20     -0.6667
exponent at y=1e4: numeric, law       -0.5860, -0.5855
Neglected effects, each taken alone:
C with uniform band splitting         2.7606
C with full fcc J(q)                  2.5767
C with spin-7/2 cubic coefficient     1.9503
C with fixed-length constraint        1.3375
   its (kappa R)^2 and slope in m^2   0.0189, 0.3576
dielectric constant for donors        24
hbar/tau from screened donors         16.70 meV
C diluted by donor scattering         1.9851
(omega_c tau)^2 at that field         1.12e-06
kT/EF                                 0.0260
all assertions hold
```
